# Debugging a numerical check: Polar Content of Coupled Gate-Stack Modes by Removing Response Coordinates

```python
"""Coupled interface modes of a layered gate stack and their polar content.

Result under test: with lam = E^2 (E = mode energy, meV), the modes are the
zeros of det A(lam), where A acts on the interface potentials,
    A(lam) = A_inf + sum_k P2_k b_k b_k^T / (T2_k - lam).
Each k is one response coordinate: one for a half-space or a sheet, two (even
and odd potential) for a film. The kinetic-energy share of coordinate k in
mode i is
    w_ik = prod_j (lam_i - mu_j) / prod_{j != i} (lam_i - lam_j),
where mu_j are the zeros found after coordinate k alone has been removed.
T2: squared bare energy, P2: squared coupling energy (both meV^2),
q: in-plane wavenumber (1/nm), thicknesses in nm.
"""
import numpy as np
from scipy import constants as C
from scipy.integrate import quad

E2_EPS0 = C.e / C.epsilon_0 * 1e12      # e^2/eps0 in meV nm


def sheet_strength(density, mass, q):
    """hbar^2 n e^2 q/(eps0 m) in meV^2; density in 1/nm^2."""
    return (C.hbar**2 * density * 1e18 * q * 1e9
            / (C.epsilon_0 * mass * C.m_e) * 1e6)


def continuum_edge(density, mass, valleys, q):
    """Upper edge of the sheet's electron-hole continuum in meV."""
    k_fermi = np.sqrt(2 * np.pi * density / valleys)
    scale = C.hbar**2 / (mass * C.m_e) * 1e18 / C.e * 1e3
    return scale * (k_fermi * q + q * q / 2)


def build(layers, sheet, q):
    """Return A_inf, coordinate labels, T2, P2 and pattern vectors b."""
    n = len(layers) - 1
    a_inf = np.zeros((n, n))
    labels, t2, p2, vectors = [], [], [], []
    for j, (thick, eps_inf, responses) in enumerate(layers):
        if j in (0, n):
            b = np.zeros(n)
            b[0 if j == 0 else n - 1] = 1.0
            patterns = [("", b)]
        else:
            th = np.tanh(q * thick / 2)
            even, odd = np.zeros(n), np.zeros(n)
            even[j - 1] = even[j] = np.sqrt(th / 2)
            odd[j - 1] = np.sqrt(0.5 / th)
            odd[j] = -odd[j - 1]
            patterns = [("even", even), ("odd", odd)]
        for _, b in patterns:
            a_inf += eps_inf * np.outer(b, b)
        for name, bare, strength in responses:
            for parity, b in patterns:
                labels.append((name, parity))
                t2.append(bare)
                p2.append(strength)
                vectors.append(b)
    last = np.zeros(n)
    last[-1] = 1.0
    labels.append((sheet[0], ""))
    t2.append(sheet[1])
    p2.append(sheet[2])
    vectors.append(last)
    return a_inf, labels, np.array(t2), np.array(p2), np.array(vectors)


def secular_matrix(lam, a_inf, t2, p2, b):
    return a_inf + (b.T * (p2 / (t2 - lam))) @ b


def count_below(lam, a_inf, t2, p2, b):
    """Number of coupled modes below lam, from signs of the small matrix."""
    negative = np.sum(np.linalg.eigvalsh(
        secular_matrix(lam, a_inf, t2, p2, b)) < 0)
    return int(np.sum(t2 < lam) - negative)


def modes(a_inf, t2, p2, b):
    """All squared mode energies by bisection on the mode count."""
    n = len(t2)
    top = 1000 * np.pi
    while count_below(top, a_inf, t2, p2, b) < n:
        top *= 2
    roots = []
    for k in range(n):
        low, high = 0.0, top
        for _ in range(56):
            mid = 0.5 * (low + high)
            if count_below(mid, a_inf, t2, p2, b) > k:
                high = mid
            else:
                low = mid
        roots.append(0.5 * (low + high))
    return np.array(roots)


def without(removed, a_inf, t2, p2, b):
    keep = [k for k in range(len(t2)) if k not in removed]
    return modes(a_inf, t2[keep], p2[keep], b[keep])


def root_ratio(lam, mu, extra=None):
    """Product ratio for every mode; extra is an optional added root."""
    out = []
    for i, x in enumerate(lam):
        top = np.prod(x - mu) * (1.0 if extra is None else x - extra)
        out.append(top / np.prod(x - np.delete(lam, i)))
    return np.array(out)


def matching(layers, sheet, q, lam):
    """Continuity equations for explicit exponentials in every layer."""
    n = len(layers) - 1
    z = np.concatenate(([0.0], np.cumsum([la[0] for la in layers[1:-1]])))
    eps = [la[1] + sum(p / (t - lam) for _, t, p in la[2]) for la in layers]
    waves = [(0, 1, z[0])]
    for j in range(1, n):
        waves += [(j, -1, z[j - 1]), (j, 1, z[j])]
    waves.append((n, -1, z[-1]))
    m = np.zeros((2 * n, 2 * n))
    for i in range(n):
        for c, (j, sign, anchor) in enumerate(waves):
            if j not in (i, i + 1):
                continue
            f = np.exp(sign * q * (z[i] - anchor))
            side = 1 if j == i else -1
            m[2 * i, c] = side * f
            m[2 * i + 1, c] = side * eps[j] * sign * f
            if i == n - 1 and j == n:
                m[2 * i + 1, c] += sheet[2] / (sheet[1] - lam) * f
    return m, waves, z


def field_energies(layers, sheet, q, lam, waves, z, coef):
    """Kinetic weight of each response by quadrature of the field."""
    n = len(layers) - 1
    result = {}
    for j, (_, _, responses) in enumerate(layers):
        if not responses:
            continue
        lo = z[0] - 20 / q if j == 0 else z[j - 1]
        hi = z[-1] + 20 / q if j == n else z[j]
        mine = [(s, a, c) for (k, s, a), c in zip(waves, coef) if k == j]

        def density(x):
            phi = sum(c * np.exp(s * q * (x - a)) for s, a, c in mine)
            slope = sum(c * s * q * np.exp(s * q * (x - a))
                        for s, a, c in mine)
            return slope**2 + (q * phi)**2

        integral = quad(density, lo, hi, epsabs=0, epsrel=1e-9, limit=200)[0]
        for name, t, p in responses:
            result[name] = p / (t - lam)**2 * integral
    result[sheet[0]] = sheet[2] * q * coef[-1]**2 / (sheet[1] - lam)**2
    return result


def analyse(layers, sheet, q):
    """Run the removal algorithm and test it by independent roads."""
    system = build(layers, sheet, q)
    a_inf, labels, t2, p2, b = system
    lam = modes(*system)
    n = len(lam)
    names = list(dict.fromkeys(name for name, _ in labels))
    reduced = [without([k], *system) for k in range(n)]
    weights = np.column_stack([root_ratio(lam, mu) for mu in reduced])
    groups = [[k for k in range(n) if labels[k][0] == name]
              for name in names]
    content = np.column_stack([weights[:, g].sum(axis=1) for g in groups])

    # diagonalization of the oscillator matrix
    pb = np.sqrt(p2)[:, None] * b
    dyn = np.diag(t2) + pb @ np.linalg.solve(a_inf, pb.T)
    values, vectors = np.linalg.eigh(dyn)
    assert np.allclose(lam, values, rtol=1e-8)
    assert np.allclose(weights, vectors.T**2, atol=1e-6)
    for mu in reduced:
        assert np.all(mu >= lam[:-1] - 1e-6) and np.all(mu <= lam[1:] + 1e-6)
    assert np.allclose(content.sum(axis=1), 1, atol=1e-6)
    assert np.allclose(content.sum(axis=0), [len(g) for g in groups],
                       atol=1e-6)

    # content as the slope of lam against the bare squared energy
    step = 0.01
    for c, group in enumerate(groups):
        shift = np.zeros(n)
        shift[group] = step
        slope = (modes(a_inf, t2 + shift, p2, b)
                 - modes(a_inf, t2 - shift, p2, b)) / (2 * step)
        assert np.allclose(slope, content[:, c], atol=2e-5)

    # fields, layer energies and zero-point coupling
    residue, coupling = [], []
    for i, x in enumerate(lam):
        ev, vec = np.linalg.eigh(secular_matrix(x, a_inf, t2, p2, b))
        phi = vec[:, np.argmin(abs(ev))]
        norm = np.sum(p2 * (b @ phi)**2 / (t2 - x)**2)
        residue.append(phi[-1]**2 / norm)
        coupling.append(E2_EPS0 * residue[-1] / (2 * q * np.sqrt(x)))
        m, waves, z = matching(layers, sheet, q, x)
        _, s, vh = np.linalg.svd(m)
        assert s[-1] / s[-2] < 1e-7
        energy = field_energies(layers, sheet, q, x, waves, z, vh[-1])
        total = sum(energy.values())
        direct = [energy[name] / total for name in names]
        assert np.allclose(direct, content[i], atol=1e-5)
        # kinetic zero-point energy is a quarter of the mode energy
        zero_point = E2_EPS0 * (np.sqrt(x) / 4) * 2 * vh[-1][-1]**2 / (
            x * total)
        assert np.isclose(zero_point, coupling[-1], rtol=1e-4, atol=1e-3)
    residue = np.array(residue)

    # response to a test charge at the channel, mode sum against matching
    g_inf = np.linalg.inv(a_inf)[-1, -1]
    for energy in (11.3, 33.7, 47.1, 81.9, 153.0):
        m, _, _ = matching(layers, sheet, q, energy**2)
        source = np.zeros(len(m))
        source[-1] = 1.0
        direct = np.linalg.solve(m, source)[-1]
        summed = g_inf - np.sum(residue / (lam - energy**2))
        assert np.isclose(direct, summed, rtol=1e-5, atol=1e-7)
    return dict(system=system, lam=lam, names=names, labels=labels,
                reduced=reduced, weights=weights, content=content,
                coupling=np.array(coupling) / 1e6)


# ---- worked example: round model parameters ----
density, mass, valleys = 0.05, 0.2, 2
gate_eps, gate_p = 12.0, 400.0
film_t, film_inf, film_static, film_to = 3.0, 5.0, 20.0, 20.0
inter_t, inter_inf, inter_static, inter_to = 1.0, 2.5, 4.0, 55.0
channel_eps = 12.0
film_p2 = (film_static - film_inf) * film_to**2
inter_p2 = (inter_static - inter_inf) * inter_to**2
stack = [(None, gate_eps, [("gate", 0.0, gate_p**2)]),
         (film_t, film_inf, [("film", film_to**2, film_p2)]),
         (inter_t, inter_inf, [("inter", inter_to**2, inter_p2)]),
         (None, channel_eps, [])]

print(f"gate: eps_inf {gate_eps:g}, P {gate_p:g} meV, T 0 meV")
print(f"film: t {film_t:g} nm, eps_inf {film_inf:g}, eps_static "
      f"{film_static:g}, T {film_to:g} meV")
print(f"inter: t {inter_t:g} nm, eps_inf {inter_inf:g}, eps_static "
      f"{inter_static:g}, T {inter_to:g} meV")
print(f"channel: eps {channel_eps:g}, sheet {density:g} nm^-2, mass {mass:g} "
      f"m_e, valleys {valleys}")
print(f"P film {np.sqrt(film_p2):.3f} meV, P inter "
      f"{np.sqrt(inter_p2):.3f} meV")
print(f"bulk LO film {film_to*np.sqrt(film_static/film_inf):.3f} meV, "
      f"inter {inter_to*np.sqrt(inter_static/inter_inf):.3f} meV")

for q in (0.05, 0.02):
    strength = sheet_strength(density, mass, q)
    r = analyse(stack, ("sheet", 0.0, strength), q)
    energies = np.sqrt(r["lam"])
    edge = continuum_edge(density, mass, valleys, q)
    assert energies[0] > edge
    print(f"q {q:g} nm^-1: P sheet {np.sqrt(strength):.3f} meV, "
          f"continuum edge {edge:.3f} meV")
    print("mode E(meV) | content " + " ".join(r["names"])
          + " | |M|^2 Area (eV^2 nm^2)")
    for i, e in enumerate(energies):
        print(f"{i+1} {e:.4f} | "
              + " ".join(f"{w:.4f}" for w in r["content"][i])
              + f" | {r['coupling'][i]:.4e}")
    if q == 0.05:
        print("mode energies (meV) after removing one coordinate:")
        for label, mu in zip(r["labels"], r["reduced"]):
            print(" ".join(label).strip() + ": "
                  + " ".join(f"{v:.4f}" for v in np.sqrt(mu)))
        print("coordinate shares in modes 1 to 6:")
        for k, label in enumerate(r["labels"]):
            print(" ".join(label).strip() + ": "
                  + " ".join(f"{w:.4f}" for w in r["weights"][:, k]))
        both = [k for k, lab in enumerate(r["labels"]) if lab[0] == "film"]
        mu = without(both, *r["system"])
        naive = root_ratio(r["lam"], mu, extra=film_to**2)
        true = r["content"][:, r["names"].index("film")]
        assert np.isclose(naive.sum(), 1, atol=1e-6)
        assert np.max(abs(naive - true)) > 0.1
        print("film removed whole, energies (meV): "
              + " ".join(f"{v:.4f}" for v in np.sqrt(mu)))
        print("film removed whole, ratio in modes 1 to 6: "
              + " ".join(f"{v:.4f}" for v in naive))
        print(f"sum over modes: whole removal {naive.sum():.4f}, "
              f"film content {true.sum():.4f}")

# second stack: two polar responses in one film, larger wavenumber
q_test = 0.3
test_stack = [(None, 10.0, [("gate", 0.0, 350.0**2)]),
              (2.0, 4.5, [("soft", 18.0**2, 8 * 18.0**2),
                          ("hard", 45.0**2, 2 * 45.0**2)]),
              (0.7, 2.2, [("inter", 60.0**2, 1.2 * 60.0**2)]),
              (None, 14.0, [])]
check = analyse(test_stack,
                ("sheet", 0.0, sheet_strength(0.03, 0.3, q_test)), q_test)
print(f"second stack: {len(check['lam'])} modes tested at q {q_test:g} nm^-1")
print("success")
```

Output of this version:

```
gate: eps_inf 12, P 400 meV, T 0 meV
film: t 3 nm, eps_inf 5, eps_static 20, T 20 meV
inter: t 1 nm, eps_inf 2.5, eps_static 4, T 55 meV
channel: eps 12, sheet 0.05 nm^-2, mass 0.2 m_e, valleys 2
P film 77.460 meV, P inter 67.361 meV
bulk LO film 40.000 meV, inter 69.570 meV
Traceback (most recent call last):
  File "check.py", line 255, in <module>
    r = analyse(stack, ("sheet", 0.0, strength), q)
        ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 163, in analyse
    lam = modes(*system)
          ^^^^^^^^^^^^^^
TypeError: modes() takes 4 positional arguments but 5 were given
```

The author's reading of the failure: The fault was in the program, not in the physics. The routine `build` returned the coordinate labels among the numerical arrays, so that the mode solver received five arguments where it takes four. The labels are now returned separately from the four arrays that define the secular problem, and every call uses those four arrays. No formula, parameter, tested quantity or tolerance has changed.

The change:

```diff
@@ -33,5 +33,5 @@
 
 def build(layers, sheet, q):
-    """Return A_inf, coordinate labels, T2, P2 and pattern vectors b."""
+    """Return the system (A_inf, T2, P2, patterns b) and the labels."""
     n = len(layers) - 1
     a_inf = np.zeros((n, n))
@@ -63,5 +63,6 @@
     p2.append(sheet[2])
     vectors.append(last)
-    return a_inf, labels, np.array(t2), np.array(p2), np.array(vectors)
+    system = (a_inf, np.array(t2), np.array(p2), np.array(vectors))
+    return system, labels
 
 
@@ -144,5 +145,5 @@
         mine = [(s, a, c) for (k, s, a), c in zip(waves, coef) if k == j]
 
-        def density(x):
+        def field_square(x):
             phi = sum(c * np.exp(s * q * (x - a)) for s, a, c in mine)
             slope = sum(c * s * q * np.exp(s * q * (x - a))
@@ -150,5 +151,6 @@
             return slope**2 + (q * phi)**2
 
-        integral = quad(density, lo, hi, epsabs=0, epsrel=1e-9, limit=200)[0]
+        integral = quad(field_square, lo, hi, epsabs=0, epsrel=1e-9,
+                        limit=200)[0]
         for name, t, p in responses:
             result[name] = p / (t - lam)**2 * integral
@@ -159,6 +161,6 @@
 def analyse(layers, sheet, q):
     """Run the removal algorithm and test it by independent roads."""
-    system = build(layers, sheet, q)
-    a_inf, labels, t2, p2, b = system
+    system, labels = build(layers, sheet, q)
+    a_inf, t2, p2, b = system
     lam = modes(*system)
     n = len(lam)
```

The mended program passes:

```
gate: eps_inf 12, P 400 meV, T 0 meV
film: t 3 nm, eps_inf 5, eps_static 20, T 20 meV
inter: t 1 nm, eps_inf 2.5, eps_static 4, T 55 meV
channel: eps 12, sheet 0.05 nm^-2, mass 0.2 m_e, valleys 2
P film 77.460 meV, P inter 67.361 meV
bulk LO film 40.000 meV, inter 69.570 meV
q 0.05 nm^-1: P sheet 131.284 meV, continuum edge 8.026 meV
mode E(meV) | content gate film inter sheet | |M|^2 Area (eV^2 nm^2)
1 14.6930 | 0.0597 0.1740 0.0158 0.7505 | 2.4992e-02
2 19.9489 | 0.0047 0.9941 0.0000 0.0012 | 1.0382e-04
3 39.4700 | 0.0003 0.8052 0.0030 0.1916 | 1.2366e-01
4 55.0526 | 0.0016 0.0028 0.9953 0.0003 | 4.8251e-04
5 67.6759 | 0.0261 0.0072 0.9453 0.0213 | 6.9420e-02
6 92.7077 | 0.9076 0.0168 0.0405 0.0351 | 2.9377e-01
mode energies (meV) after removing one coordinate:
gate: 19.4701 27.4832 39.5138 55.1476 68.5568
film even: 14.6936 39.4001 55.0526 67.6744 92.5118
film odd: 19.6882 21.6274 55.0108 67.5023 92.2275
inter even: 14.6950 19.9489 39.5235 67.6687 92.6641
inter odd: 16.9169 19.9525 39.4743 55.0568 91.8503
sheet: 19.9410 35.8031 55.0460 66.9959 91.2028
coordinate shares in modes 1 to 6:
gate: 0.0597 0.0047 0.0003 0.0016 0.0261 0.9076
film even: 0.0001 0.9907 0.0047 0.0000 0.0000 0.0044
film odd: 0.1739 0.0034 0.8004 0.0028 0.0072 0.0123
inter even: 0.0000 0.0000 0.0029 0.9950 0.0006 0.0015
inter odd: 0.0158 0.0000 0.0001 0.0003 0.9447 0.0391
sheet: 0.7505 0.0012 0.1916 0.0003 0.0213 0.0351
film removed whole, energies (meV): 21.2854 55.0108 67.4995 92.0253
film removed whole, ratio in modes 1 to 6: 0.1748 -0.0005 0.7982 0.0028 0.0072 0.0175
sum over modes: whole removal 1.0000, film content 2.0000
q 0.02 nm^-1: P sheet 83.031 meV, continuum edge 3.096 meV
mode E(meV) | content gate film inter sheet | |M|^2 Area (eV^2 nm^2)
1 6.8455 | 0.0339 0.0322 0.0034 0.9304 | 1.9584e-02
2 19.9772 | 0.0023 0.9976 0.0000 0.0001 | 5.4844e-05
3 38.6793 | 0.0057 0.9537 0.0014 0.0392 | 1.4877e-01
4 54.9980 | 0.0010 0.0007 0.9983 0.0000 | 4.4263e-06
5 68.1642 | 0.0368 0.0039 0.9522 0.0071 | 1.4759e-01
6 87.8005 | 0.9203 0.0119 0.0446 0.0232 | 1.0305e+00
second stack: 8 modes tested at q 0.3 nm^-1
success
```
